# Terminal noise in device simulation from one adjoint impedance-field solve: a numerical check

```python
"""
Result under test: terminal current noise of a biased diode is
    S_I(f) = sum_e |H_e(f)|^2 S_e,
where S_e is the one-sided noise density of the velocity-fluctuation current
on mesh edge e, and H_e is its transfer to the short-circuited terminal.
ONE transposed linear solve gives every H_e. The open-circuit transfer is Z*H_e.

Symbols: phi = potential/(kT/q), nu = electron density/N_REF, h = mesh spacing,
flux = current density/J0, src = injected edge current density/J0,
mu0 = low-field mobility, theta = diffusion temperature/lattice temperature.
Current is positive along +x; the bias is applied to the right contact.
All internal quantities are in SI units.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import e as Q, k as KB, epsilon_0, m_e, h as PLANCK

# Rough typical GaN values and chosen device dimensions
EPS = 8.9 * epsilon_0
MU0 = 0.09             # m^2/(V s)
VSAT = 1.5e5           # m/s
TAU_E = 0.15e-12       # energy relaxation time, s
MASS = 0.2 * m_e
N_REF = 5e22           # layer doping, m^-3
N_PLUS = 1e24          # contact-layer doping, m^-3
CONTACT, LAYER = 100e-9, 400e-9
AREA = 10e-12
BIAS = 2.0
TEMP = 300.0


def bernoulli(u):
    """B(u) = u/(exp(u)-1) and its derivative."""
    small = np.abs(u) < 1e-2
    v = np.where(small, 1.0, u)
    b = np.where(small, 1 - u/2 + u**2/12 - u**4/720, v/np.expm1(v))
    db = np.where(small, -0.5 + u/6 - u**3/180, b/v*(1 - b - v))
    return b, db


class Diode:
    factorisations = 0

    def __init__(self, h, contact=CONTACT, layer=LAYER, temp=TEMP, theta=1.0):
        self.h, self.temp, self.theta = h, temp, theta
        self.vt = KB*temp/Q
        self.mu0 = MU0*(temp/300.0)**-1.5
        self.nc, self.nl = round(contact/h), round(layer/h)
        self.edges = 2*self.nc + self.nl
        nc = self.nc
        dop = np.ones(self.edges + 1)
        if nc:
            ratio = N_PLUS/N_REF
            dop[:nc] = ratio
            dop[-nc:] = ratio
            dop[nc] = dop[-nc-1] = 0.5*(ratio + 1)
        self.dop = dop
        self.ramp = np.clip((np.arange(self.edges + 1) - nc)/self.nl, 0, 1)
        self.kappa = Q*h*h*N_REF/(EPS*self.vt)
        self.t0 = h*h/(self.mu0*self.vt)
        self.j0 = Q*self.mu0*self.vt*N_REF/h
        self.a = self.mu0*self.vt/(h*VSAT)
        shape = (self.edges, self.edges + 1)
        left = sp.diags([1.0], [0], shape=shape).tocsc()
        right = sp.diags([1.0], [1], shape=shape).tocsc()
        self.left, self.right = left[:, 1:-1], right[:, 1:-1]
        self.grad = (right - left)[:, 1:-1].tocsc()
        self.eye = sp.identity(self.edges - 1, format="csc")
        self.lap = self.grad.T @ self.grad

    def flux(self, phi, nu):
        """Edge flux and its derivatives by potential step and end densities."""
        d = np.diff(phi)
        u = d/self.theta
        b, db = bernoulli(u)
        m = 1/np.sqrt(1 + (self.a*d)**2)
        g = b*nu[1:] - (b + u)*nu[:-1]
        by_step = (-self.a**2*d*m**3*self.theta*g
                   + m*(db*nu[1:] - (db + 1)*nu[:-1]))
        return (m*self.theta*g, by_step,
                -m*self.theta*(b + u), m*self.theta*b)

    def factor(self, state, rate):
        """Factorise the linearised equations; rate replaces d/dt."""
        _, dd, dl, dr = self.flux(*state)
        gt = self.grad.T
        by_nu = sp.diags(dl) @ self.left + sp.diags(dr) @ self.right
        matrix = sp.bmat([
            [-self.lap, -self.kappa*self.eye],
            [-(gt @ sp.diags(dd) @ self.grad),
             -(gt @ by_nu) - rate*self.t0*self.eye]]).tocsc()
        Diode.factorisations += 1
        return splu(matrix)

    def poisson(self, phi, nu):
        return np.diff(phi, 2) + self.kappa*(self.dop - nu)[1:-1]

    def steady(self, volts, start, src=0.0):
        """Newton solve; a voltage change is first spread across the layer."""
        phi = start[0] + (volts/self.vt - start[0][-1])*self.ramp
        nu = start[1].copy()
        phi[-1] = volts/self.vt
        size = self.edges - 1
        for _ in range(40):
            res = np.concatenate([self.poisson(phi, nu),
                                  np.diff(self.flux(phi, nu)[0] + src)])
            step = self.factor((phi, nu), 0.0).solve(-res)
            dphi, dnu = step[:size], step[size:]
            scale = min(1.0, 4/max(np.max(np.abs(dphi)), 1e-30))
            change = max(np.max(np.abs(dphi)), np.max(np.abs(dnu/nu[1:-1])))
            phi[1:-1] += scale*dphi
            nu[1:-1] = np.maximum(nu[1:-1] + scale*dnu, 0.2*nu[1:-1])
            if change < 1e-7:
                return phi, nu
        raise RuntimeError("steady state did not converge")

    def bias(self, volts):
        """Raise the voltage from equilibrium, halving the step if needed."""
        phi = self.theta*np.log(self.dop/self.dop[0])
        state = self.steady(0.0, (phi, self.dop.copy()))
        now, step = 0.0, 0.1
        while now < volts - 1e-12:
            target = min(now + step, volts)
            try:
                state = self.steady(target, state)
                now = target
            except RuntimeError:
                step /= 2
                if step < 1e-3:
                    raise
        return state

    def mean_flux(self, state, src=0.0):
        """Total terminal flux at fixed contact voltage, from the edge mean."""
        return np.mean(self.flux(*state)[0] + src)

    def transfer(self, state, freq):
        """All H_e from one transposed solve, sensing at the left contact."""
        rate = 2j*np.pi*freq
        _, dd, _, dr = self.flux(*state)
        size = self.edges - 1
        c = np.zeros(2*size, complex)
        c[0] = dd[0] - rate*self.t0/self.kappa
        c[size] = dr[0]
        y = self.factor(state, rate).solve(c, trans="T")
        return -np.diff(np.concatenate([[1.0], -y[size:], [0.0]]))

    def admittance(self, state, freq):
        rate = 2j*np.pi*freq
        _, dd, dl, dr = self.flux(*state)
        size = self.edges - 1
        drive = np.zeros(2*size, complex)
        drive[size-1], drive[-1] = 1.0, dd[-1]
        u = self.factor(state, rate).solve(-drive)
        dphi = np.concatenate([[0], u[:size], [1]])
        dnu = np.concatenate([[0], u[size:], [0]])
        dj = dd*np.diff(dphi) + dl*dnu[:-1] + dr*dnu[1:]
        total = np.mean(dj) - rate*self.t0/self.kappa/self.edges
        return -total*self.j0*AREA/self.vt

    def edge_density(self, state):
        phi, nu = state
        u = np.diff(phi)/self.theta
        b, _ = bernoulli(u)
        return 0.5*N_REF*(b*nu[1:] + (b + u)*nu[:-1])

    def noise_temperature(self, state):
        """Local energy balance, not allowed below the lattice temperature."""
        phi, nu = state
        field = -np.diff(phi)*self.vt/self.h
        density = 0.5*N_REF*(nu[1:] + nu[:-1])
        power = self.flux(phi, nu)[0]*self.j0*field/density
        return self.temp + np.maximum(0, 2*TAU_E*power/(3*KB))

    def source(self, state, t_noise=None):
        if t_noise is None:
            t_noise = self.noise_temperature(state)
        m = 1/np.sqrt(1 + (self.a*np.diff(state[0]))**2)
        diffusivity = self.mu0*m*KB*t_noise/Q
        return 4*Q*Q*diffusivity*self.edge_density(state)*AREA/self.h

    def noise(self, state, freq, t_noise=None):
        return np.sum(np.abs(self.transfer(state, freq))**2
                      * self.source(state, t_noise))


def transient_transfer(dev, state, edge, freq, amplitude):
    """Transfer from a nonlinear time-domain run with a sinusoidal source."""
    steps, periods = 400, 3
    dt = 1/(freq*steps)
    lu = dev.factor(state, 1.5/dt)
    phi, nu = state[0].copy(), state[1].copy()
    old, older = nu.copy(), nu.copy()
    size = dev.edges - 1
    src = np.zeros(dev.edges)
    out, inp, phase = [], [], []
    for n in range(1, steps*periods + 1):
        angle = 2*np.pi*n/steps
        src[edge] = amplitude*np.sin(angle)
        for _ in range(15):
            storage = dev.t0*(3*nu - 4*old + older)[1:-1]/(2*dt)
            res = np.concatenate([dev.poisson(phi, nu),
                                  np.diff(dev.flux(phi, nu)[0] + src) - storage])
            step = lu.solve(-res)
            phi[1:-1] += step[:size]
            nu[1:-1] += step[size:]
            if np.max(np.abs(step)) < 1e-9:
                break
        else:
            raise RuntimeError("time step did not converge")
        older, old = old, nu.copy()
        if n > steps*(periods - 1):
            out.append(dev.mean_flux((phi, nu), src))
            inp.append(src[edge])
            phase.append(np.exp(-1j*angle))
    return np.dot(out, phase)/np.dot(inp, phase)


# Edge source from the continuous source: quadrature against Bernoulli mean
err_edge = 0.0
for d, nl, nr in [(0.7, 1.0, 3.0), (-2.5, 4.0, 0.6), (6.0, 1.0, 1.0)]:
    norm = quad(lambda s: np.exp(-d*s), 0, 1)[0]
    slope = (nr - nl)/np.expm1(d)
    integral = quad(lambda s: (np.exp(-d*s)/norm)**2
                    * (nl + slope*np.expm1(d*s)), 0, 1)[0]
    b = float(bernoulli(np.array(d))[0])
    err_edge = max(err_edge, abs(integral/(0.5*(b*nr + (b + d)*nl)) - 1))
assert err_edge < 1e-8

# One separate nonlinear device simulation pair for every edge source
coarse = Diode(4e-9)
base = coarse.bias(BIAS)
flux0 = coarse.mean_flux(base)
delta = 0.01*abs(flux0)
h_dc = coarse.transfer(base, 0.0).real
before = Diode.factorisations
h_brute = np.zeros(coarse.edges)
for edge in range(coarse.edges):
    pair = []
    for sign in (1, -1):
        src = np.zeros(coarse.edges)
        src[edge] = sign*delta
        pair.append(coarse.mean_flux(coarse.steady(BIAS, base, src), src))
    h_brute[edge] = (pair[0] - pair[1])/(2*delta)
brute_count = Diode.factorisations - before
err_brute = np.max(np.abs(h_brute - h_dc))/np.max(np.abs(h_dc))
assert err_brute < 1e-3

# Admittance at zero frequency against the slope of the steady current
dv = 5e-3
slope = -(coarse.mean_flux(coarse.steady(BIAS + dv, base))
          - coarse.mean_flux(coarse.steady(BIAS - dv, base)))/(2*dv)
y_dc = coarse.admittance(base, 0.0).real
err_slope = abs(slope*coarse.j0*AREA/y_dc - 1)
assert err_slope < 1e-3

# Open circuit: find the voltage that keeps the terminal current constant
mid = coarse.edges//2
shifts = []
for sign in (1, -1):
    src = np.zeros(coarse.edges)
    src[mid] = sign*delta
    shifts.append(brentq(
        lambda v: coarse.mean_flux(coarse.steady(v, base, src), src) - flux0,
        BIAS - 0.01, BIAS + 0.01, xtol=1e-11))
z_brute = (shifts[0] - shifts[1])/(2*delta*coarse.j0*AREA)
err_open = abs(z_brute/(h_dc[mid]/y_dc) - 1)
assert err_open < 2e-3

# Time-domain test of complex transfer at two source positions
h_ac = coarse.transfer(base, 100e9)
err_time = max(abs(transient_transfer(coarse, base, edge, 100e9, delta)
                   - h_ac[edge]) for edge in (coarse.nc + 10, mid + 20))
err_time /= np.max(np.abs(h_ac))
assert err_time < 3e-3

# Equilibrium: terminal noise against dissipation
rest = coarse.bias(0.0)
err_nyquist = max(abs(coarse.noise(rest, f)
                      / (4*KB*TEMP*coarse.admittance(rest, f).real) - 1)
                  for f in (1e9, 100e9, 1e12))
assert err_nyquist < 1e-6


def uniform_errors(h):
    """Mesh solution against the closed continuum solution of a uniform bar."""
    length, volts, freq = 200e-9, 1.0, 200e9
    dev = Diode(h, contact=0.0, layer=length)
    state = dev.bias(volts)
    field = -volts/length
    root = np.sqrt(1 + (MU0*field/VSAT)**2)
    v, diff = MU0*field/root, MU0/root*dev.vt
    a = Q*N_REF*MU0/root**3 + 2j*np.pi*freq*EPS
    disc = np.sqrt(v*v + 4*diff*a/EPS)
    rp, rm = (v + disc)/(2*diff), (v - disc)/(2*diff)
    ep, em = np.exp(-rp*length), np.exp(rm*length)
    lhs = np.array([[diff*rm - v, (diff*rp - v)*ep],
                    [(diff*rm - v)*em, diff*rp - v]])
    c1, c2 = np.linalg.solve(lhs, np.array([v/a, v/a]))
    x = (np.arange(dev.edges) + 0.5)*h
    z = 1/a + c1*np.exp(rm*x) + c2*np.exp(rp*(x - length))
    total = length/a + c1*(em - 1)/rm + c2*(1 - ep)/rp
    exact = z/total
    err = np.max(np.abs(dev.transfer(state, freq)/h - exact))
    err_z = abs(1/dev.admittance(state, freq)/(total/AREA) - 1)
    return err/np.max(np.abs(exact)), err_z


bar_coarse, bar_fine = uniform_errors(1e-9), uniform_errors(0.5e-9)
assert bar_fine[0] < 0.01 and bar_fine[1] < 0.01
assert bar_coarse[0]/bar_fine[0] > 2.5

# Worked diode and mesh refinement
F0 = 10e9
dev = Diode(0.5e-9)
state = dev.bias(BIAS)
check = Diode(1e-9)
check_state = check.bias(BIAS)
s_main, s_check = dev.noise(state, F0), check.noise(check_state, F0)
mesh_change = s_check/s_main - 1
assert abs(mesh_change) < 0.01
H = dev.transfer(state, F0)
parts = np.abs(H)**2*dev.source(state)
current = -dev.mean_flux(state)*dev.j0*AREA
check_current = -check.mean_flux(check_state)*check.j0*AREA
field = np.abs(np.diff(state[0]))*dev.vt/dev.h
density = dev.edge_density(state)
t_noise = dev.noise_temperature(state)
Y = dev.admittance(state, F0)
Z = 1/Y
nc, nl = dev.nc, dev.nl
layer = slice(nc, nc + nl)
s_cold = dev.noise(state, F0, TEMP)
s_flat = np.sum(dev.source(state)[layer])/nl**2

# Sizes of omitted effects
t_lag = np.empty(dev.edges)
previous = TEMP
speed = current/(AREA*Q*density)
for i in range(dev.edges):
    previous += (t_noise[i] - previous)*(-np.expm1(-dev.h/(speed[i]*TAU_E)))
    t_lag[i] = previous
s_lag = dev.noise(state, F0, t_lag)
theta = np.mean(t_noise[layer])/TEMP
hot = Diode(1e-9, theta=theta)
hot_state = hot.bias(BIAS)
s_hot = hot.noise(hot_state, F0)
hot_current = -hot.mean_flux(hot_state)*hot.j0*AREA
KAPPA_TH = 200.0                       # rough thermal conductivity, W/(m K)
rise = BIAS*current/(4*KAPPA_TH*np.sqrt(AREA/np.pi))
warm = Diode(1e-9, temp=TEMP + rise)
s_warm = warm.noise(warm.bias(BIAS), F0)
r_contact = 2*1e-10/AREA               # two contacts, rough 1e-6 ohm cm2 each
s_contact = (abs(Z)**2*s_main + 4*KB*TEMP*r_contact)/abs(Z + r_contact)**2
HOOGE = 1e-4                           # rough flicker parameter
carriers = np.sum(density[layer])*dev.h*AREA
corner = HOOGE*current**2/(carriers*s_main)
n_band = 2*(2*np.pi*MASS*KB*TEMP/PLANCK**2)**1.5
tau_m = MU0*MASS/Q
free_path = np.sqrt(3*KB*TEMP/MASS)*tau_m
debye = np.sqrt(EPS*KB*TEMP/(Q*Q*N_REF))

print(f"Rough GaN inputs: mobility {MU0*1e4:.0f} cm2/Vs, vsat {VSAT*100:.2e} cm/s,"
      f" relative permittivity {EPS/epsilon_0:.1f}")
print(f"Rough energy relaxation time {TAU_E*1e12:.2f} ps, mass {MASS/m_e:.2f} m_e")
print(f"Layers {CONTACT*1e9:.0f}/{LAYER*1e9:.0f}/{CONTACT*1e9:.0f} nm,"
      f" doping {N_PLUS/1e6:.1e}/{N_REF/1e6:.1e} cm^-3")
print(f"Area {AREA*1e12:.0f} um2, bias {BIAS:.1f} V, lattice {TEMP:.0f} K,"
      f" mesh {dev.h*1e9:.1f} nm, edges {dev.edges}")
print(f"Edge-source quadrature, max relative error: {err_edge:.1e}")
print(f"Separate steady simulations, max error/max|H|: {err_brute:.1e}")
print(f"Test mesh: {coarse.edges} sources, {brute_count} factorisations"
      " by separate simulations, 1 by adjoint")
print(f"DC slope against admittance, relative error: {err_slope:.1e}")
print(f"Constant-current voltage transfer, relative error: {err_open:.1e}")
print(f"Time-domain transfer at 100 GHz, error/max|H|: {err_time:.1e}")
print(f"Nyquist at 1, 100, 1000 GHz, max relative error: {err_nyquist:.1e}")
print(f"Uniform bar (200 nm, 1 V, 200 GHz), transfer error at 1 and 0.5 nm mesh:"
      f" {bar_coarse[0]:.2e}, {bar_fine[0]:.2e}")
print(f"Uniform bar impedance, relative error at 0.5 nm mesh: {bar_fine[1]:.2e}")
print(f"Worked S_I, change from 0.5 to 1 nm mesh: {100*mesh_change:.2f} %")
print(f"Current {current*1e3:.3f} mA, density {current/AREA/1e4:.3e} A/cm2")
print(f"Peak field: {field.max()/1e5:.1f} kV/cm")
print("Profile at 10 GHz; weight = |H|/h times 400 nm")
for nm in (120, 200, 300, 400, 480):
    i = round(nm*1e-9/dev.h)
    print(f"x={nm} nm: field {field[i]/1e5:.1f} kV/cm,"
          f" n {density[i]/1e22:.2f}e16 cm^-3, T_n {t_noise[i]:.0f} K,"
          f" weight {abs(H[i])/dev.h*LAYER:.3f},"
          f" |Z_e|/h {abs(Z*H[i])/dev.h*1e-9:.3f} ohm/nm")
shares = [parts[:nc].sum(), parts[nc:nc+nl//2].sum(),
          parts[nc+nl//2:nc+nl].sum(), parts[nc+nl:].sum()]
print("Noise shares, left n+/left half layer/right half layer/right n+: "
      + "/".join(f"{100*s/s_main:.2f}" for s in shares) + " %")
for f in (1e9, 10e9, 100e9, 300e9):
    y = dev.admittance(state, f)
    s = dev.noise(state, f)
    print(f"f={f/1e9:.0f} GHz: S_I {s:.4e} A2/Hz,"
          f" Y {y.real*1e3:.4f}{y.imag*1e3:+.4f}i mS")
print(f"10 GHz impedance: {Z.real:.1f}{Z.imag:+.1f}i ohm")
print(f"10 GHz current noise: {np.sqrt(s_main)*1e12:.2f} pA/sqrt(Hz)")
print(f"10 GHz open-circuit S_V: {abs(Z)**2*s_main:.4e} V2/Hz")
print(f"10 GHz voltage noise: {abs(Z)*np.sqrt(s_main)*1e9:.3f} nV/sqrt(Hz)")
print(f"10 GHz terminal noise temperature: {s_main/(4*KB*Y.real):.0f} K")
print(f"S_I/(2qI) at 10 GHz: {s_main/(2*Q*current):.4f}")
print(f"S_I with sources at lattice temperature: {s_cold:.4e} A2/Hz")
print(f"S_I with equal weights in the layer only: {s_flat:.4e} A2/Hz")
print(f"Nonlocal electron heating changes S_I by {100*(s_lag/s_main-1):+.1f} %")
print(f"Transport diffusion at {theta*TEMP:.0f} K everywhere changes S_I by"
      f" {100*(s_hot/s_check-1):+.1f} %,"
      f" current by {100*(hot_current/check_current-1):+.1f} %")
print(f"Self-heating about {rise:.1f} K (rough 2 W/cmK) changes S_I by"
      f" {100*(s_warm/s_check-1):+.1f} %")
print(f"Contact resistance {r_contact:.0f} ohm (rough 1e-6 ohm cm2 each)"
      f" changes S_I by {100*(s_contact/s_main-1):+.1f} %")
print(f"Flicker corner (rough Hooge parameter {HOOGE:.0e}): {corner/1e9:.3f} GHz")
print(f"Degeneracy, first correction to D/mu: n+ {100*N_PLUS/(np.sqrt(8)*n_band):.1f} %,"
      f" layer {100*N_REF/(np.sqrt(8)*n_band):.2f} %")
print(f"Momentum relaxation {tau_m*1e12:.3f} ps; (omega tau)^2 at 10, 100, 300 GHz: "
      + ", ".join(f"{(2*np.pi*f*tau_m)**2:.1e}" for f in (1e10, 1e11, 3e11)))
print(f"Mean free path {free_path*1e9:.1f} nm, layer Debye length {debye*1e9:.1f} nm")
print(f"Peak field/rough 3 MV/cm breakdown: {field.max()/3e8:.3f};"
      f" /rough 150 kV/cm velocity peak: {field.max()/1.5e7:.2f}")
print("OK")
```

Output:

```
Rough GaN inputs: mobility 900 cm2/Vs, vsat 1.50e+07 cm/s, relative permittivity 8.9
Rough energy relaxation time 0.15 ps, mass 0.20 m_e
Layers 100/400/100 nm, doping 1.0e+18/5.0e+16 cm^-3
Area 10 um2, bias 2.0 V, lattice 300 K, mesh 0.5 nm, edges 1200
Edge-source quadrature, max relative error: 2.2e-16
Separate steady simulations, max error/max|H|: 7.9e-07
Test mesh: 150 sources, 804 factorisations by separate simulations, 1 by adjoint
DC slope against admittance, relative error: 1.6e-06
Constant-current voltage transfer, relative error: 6.7e-08
Time-domain transfer at 100 GHz, error/max|H|: 9.9e-06
Nyquist at 1, 100, 1000 GHz, max relative error: 1.6e-13
Uniform bar (200 nm, 1 V, 200 GHz), transfer error at 1 and 0.5 nm mesh: 1.46e-03, 3.66e-04
Uniform bar impedance, relative error at 0.5 nm mesh: 5.80e-15
Worked S_I, change from 0.5 to 1 nm mesh: 0.20 %
Current 13.334 mA, density 1.333e+05 A/cm2
Peak field: 91.9 kV/cm
Profile at 10 GHz; weight = |H|/h times 400 nm
x=120 nm: field 3.9 kV/cm, n 9.34e16 cm^-3, T_n 340 K, weight 0.313, |Z_e|/h 0.378 ohm/nm
x=200 nm: field 34.2 kV/cm, n 6.12e16 cm^-3, T_n 840 K, weight 1.630, |Z_e|/h 1.973 ohm/nm
x=300 nm: field 53.1 kV/cm, n 5.81e16 cm^-3, T_n 1183 K, weight 1.347, |Z_e|/h 1.630 ohm/nm
x=400 nm: field 68.3 kV/cm, n 5.72e16 cm^-3, T_n 1456 K, weight 0.739, |Z_e|/h 0.895 ohm/nm
x=480 nm: field 79.5 kV/cm, n 5.71e16 cm^-3, T_n 1648 K, weight 0.185, |Z_e|/h 0.224 ohm/nm
Noise shares, left n+/left half layer/right half layer/right n+: 0.01/75.22/24.76/0.01 %
f=1 GHz: S_I 5.4379e-22 A2/Hz, Y 2.0642+0.0101i mS
f=10 GHz: S_I 5.4385e-22 A2/Hz, Y 2.0633+0.1009i mS
f=100 GHz: S_I 5.5038e-22 A2/Hz, Y 1.9732+1.0258i mS
f=300 GHz: S_I 6.0715e-22 A2/Hz, Y 1.3867+3.5698i mS
10 GHz impedance: 483.5-23.6i ohm
10 GHz current noise: 23.32 pA/sqrt(Hz)
10 GHz open-circuit S_V: 1.2745e-16 V2/Hz
10 GHz voltage noise: 11.289 nV/sqrt(Hz)
10 GHz terminal noise temperature: 4773 K
S_I/(2qI) at 10 GHz: 0.1273
S_I with sources at lattice temperature: 1.7635e-22 A2/Hz
S_I with equal weights in the layer only: 4.4193e-22 A2/Hz
Nonlocal electron heating changes S_I by -9.2 %
Transport diffusion at 1107 K everywhere changes S_I by +9.3 %, current by +6.2 %
Self-heating about 18.7 K (rough 2 W/cmK) changes S_I by -1.6 %
Contact resistance 20 ohm (rough 1e-6 ohm cm2 each) changes S_I by -7.5 %
Flicker corner (rough Hooge parameter 1e-04): 0.121 GHz
Degeneracy, first correction to D/mu: n+ 15.8 %, layer 0.79 %
Momentum relaxation 0.102 ps; (omega tau)^2 at 10, 100, 300 GHz: 4.1e-05, 4.1e-03, 3.7e-02
Mean free path 26.7 nm, layer Debye length 15.9 nm
Peak field/rough 3 MV/cm breakdown: 0.031; /rough 150 kV/cm velocity peak: 0.61
OK
```
